# Nosé–Hoover dynamics: an invariant canonical distribution without ergodicity

Take one classical harmonic oscillator of mass $m$ and angular frequency $\omega$, with no thermostat. Its Hamiltonian $H$ is conserved and its flow preserves phase-space area, so the canonical density $e^{-H/kT}$ does not change in time. Yet one trajectory never samples it, because each trajectory stays on its own ellipse of constant energy. The set $H<kT$ is mapped into itself, and its canonical probability is $1-e^{-1}$, neither zero nor one. The distribution is invariant, but the motion is not ergodic: ergodicity demands that every invariant set have probability 0 or 1, and it is then that time averages equal canonical averages for almost every start.

A thermostat lets the energy change and so removes this particular obstacle. For $N$ coordinates $q_i$ with momenta $p_i$, masses $m_i$ and potential $U(q)$, the Nosé–Hoover equations are

$$\dot q_i=\frac{p_i}{m_i},\qquad \dot p_i=-\frac{\partial U}{\partial q_i}-\xi p_i,\qquad \dot\xi=\frac1Q\Big(\sum_i\frac{p_i^2}{m_i}-g\,kT\Big).$$

The friction $\xi$ grows when the kinetic energy is too high and falls, becoming negative if need be, when it is too low. The thermostat mass $Q>0$ sets how slowly it responds, and $g$ is a number to be determined. Let $U$ be smooth and bounded below, with $\int e^{-U/kT}dq$ finite. The candidate for an invariant density is

$$f\propto e^{-S/kT},\qquad S=H+\tfrac12Q\xi^2,\qquad H=U+\sum_i\frac{p_i^2}{2m_i}.$$

Along a trajectory the potential terms cancel, and so do the terms $\xi\sum p_i^2/m_i$:

$$\dot S=\sum_i\frac{\partial U}{\partial q_i}\frac{p_i}{m_i}+\sum_i\frac{p_i}{m_i}\Big(-\frac{\partial U}{\partial q_i}-\xi p_i\Big)+\xi\Big(\sum_i\frac{p_i^2}{m_i}-g\,kT\Big)=-g\,kT\,\xi .$$

This first shows that trajectories exist for all times. Put $R=S-U_{\min}+kT$, which is positive and at least $Q\xi^2/2$. Then $|\xi|\le\sqrt{2R/Q}$, and $|d\sqrt R/dt|=|\dot S|/(2\sqrt R)\le g\,kT/\sqrt{2Q}$. So $\sqrt R$ grows at most linearly, the momenta and $\xi$ stay finite at any finite time, and the coordinates move a finite distance.

Let $v$ be the velocity field in the space of $(q,p,\xi)$. Only the friction term contributes to its divergence, since $\dot q_i$ does not contain $q_i$, the force does not contain $p_i$, and $\dot\xi$ does not contain $\xi$. Hence $\nabla\!\cdot v=-N\xi$, and

$$\nabla\!\cdot(fv)=f\Big(\nabla\!\cdot v-\frac{\dot S}{kT}\Big)=f\,\xi\,(g-N).$$

This vanishes everywhere if and only if $g=N$, the number of thermostatted momenta. The count is of independent momenta. If $U$ is unchanged by a common translation, as in a periodic cell, the total momentum obeys $\dot{\mathbf P}=-\xi\mathbf P$. A run started at zero total momentum then stays on that set, which has probability zero under $f$, and on it the same calculation requires $g$ equal to $N$ minus the number of space dimensions. To pass from a density to sets, let $J$ be the factor by which the flow has expanded a small volume. In a time $dt$ the volume changes by $\det(1+\nabla v\,dt)=1+\nabla\!\cdot v\,dt$, so $\dot J=J\,\nabla\!\cdot v$. Along a trajectory $d(fJ)/dt=J(v\cdot\nabla f+f\,\nabla\!\cdot v)=J\,\nabla\!\cdot(fv)=0$. A moving set therefore keeps its probability. Integrating $f$ over $\xi$ gives a constant factor and leaves $e^{-H/kT}$: the extended distribution is invariant and its physical part is canonical.

A wrong $g$ gives a definite fault. With $e^{-S/kT'}$ in place of $f$, the bracket becomes $-N\xi+g\xi\,T/T'$, so the density with temperature $T'=gT/N$ is the one left invariant within this family.

Nothing in this proof says that a single trajectory visits all of the distribution. To see what can go wrong, return to the oscillator, now with $N=g=1$. Measure energy in $kT$, time in $1/\omega$, length in $\sqrt{kT/m\omega^2}$ and momentum in $\sqrt{mkT}$. Write $Q=kT\tau^2$, which defines the thermostat time $\tau$, and set $\zeta=\xi\sqrt{Q/kT}=\xi\tau$. Then

$$\dot q=p,\qquad \dot p=-q-\varepsilon\zeta p,\qquad \dot\zeta=\varepsilon(p^2-1),\qquad \varepsilon=\frac1{\omega\tau},$$

and the invariant density is $(2\pi)^{-3/2}e^{-(q^2+p^2+\zeta^2)/2}$. One parameter is left, and large $Q$ means small $\varepsilon$.

Integrating the last equation over a time $t$ gives

$$\frac1t\int_0^t p^2\,dt'-1=\frac{\zeta(t)-\zeta(0)}{\varepsilon t}.$$

On any bounded orbit the right side tends to zero. The mean kinetic temperature is then correct whether or not the orbit samples the canonical distribution, so it cannot serve as a test of sampling. Higher moments can reveal a failure: canonically $\langle p^4\rangle=3$, and the energy $E=(q^2+p^2)/2$ has variance 1. Agreement with these two values is necessary for canonical sampling but does not prove it.

For small $\varepsilon$ the oscillator turns quickly while its energy and friction change slowly. Let $q=\sqrt{2E}\sin\theta$, $p=\sqrt{2E}\cos\theta$ and $x=\ln E$. From $\dot\theta=(\dot qp-q\dot p)/(q^2+p^2)$ and $\dot E=q\dot q+p\dot p=-\varepsilon\zeta p^2$ follow

$$\dot\theta=1+\varepsilon\zeta s,\qquad \dot x=-\varepsilon\zeta(1+c),\qquad \dot\zeta=\varepsilon\,[e^x(1+c)-1],$$

with $c=\cos2\theta$ and $s=\tfrac12\sin2\theta=\sin\theta\cos\theta$. Averaged over a turn, $c$ drops out, leaving $\dot x=-\varepsilon\zeta$ and $\dot\zeta=\varepsilon(e^x-1)$. This averaged motion conserves

$$K=e^x-x+\tfrac12\zeta^2 .$$

Its minimum, $K=1$, lies at $E=1$, $\zeta=0$, and its level curves are closed. Write $h=K-1$. In the full motion

$$\dot K=(e^x-1)\dot x+\zeta\dot\zeta=\varepsilon\zeta\big[-(e^x-1)(1+c)+e^x(1+c)-1\big]=\varepsilon\zeta c,$$

which oscillates about zero. Subtract the oscillation by forming $L=K-\varepsilon\zeta s$. Since $\dot s=c\,\dot\theta=c(1+\varepsilon\zeta s)$,

$$\dot L=\varepsilon\zeta c-\varepsilon\dot\zeta s-\varepsilon\zeta c(1+\varepsilon\zeta s)=-\varepsilon^2s\,[e^x(1+c)-1]-\varepsilon^2\zeta^2sc .$$

In a band of bounded $K$, let $|\zeta|\le Z$ and let $C\varepsilon^2$ bound $|\dot L|$. Because $|K-L|\le\varepsilon Z/2$, a change of $K$ by $\delta$ within the band takes a time of at least $(\delta-\varepsilon Z)/(C\varepsilon^2)$. For fixed $\delta$ this grows in proportion to $Q$. Slow sampling at large $Q$ is thus established by elementary means; permanent trapping needs more.

Record the motion each time $\theta$ passes a multiple of $2\pi$, where $q=0$ and $p>0$. In a bounded region with small $\varepsilon$ we have $\dot\theta>0$, so there is a return map $P$ of the $(x,\zeta)$ plane. During one turn $x$ and $\zeta$ change by order $\varepsilon$, and dividing by $\dot\theta$ alters the rates at order $\varepsilon^2$. Integration over $\theta$ therefore gives

$$P(x,\zeta)=(x,\zeta)+2\pi\varepsilon\,(-\zeta,\;e^x-1)+O(\varepsilon^2).$$

At $x=0.4$, $\zeta=0.7$, halving $\varepsilon$ from 0.01 to 0.005 reduces the error in the drift per $2\pi\varepsilon$ by a factor 1.992, as a first-order error should.

The invariant density supplies a measure that $P$ preserves. The Jacobian of $(q,p)$ with respect to $(E,\theta)$ has magnitude 1, and $dE=e^xdx$, so the density in $(x,\theta,\zeta)$ is $(2\pi)^{-3/2}e^{x-e^x-\zeta^2/2}=(2\pi)^{-3/2}e^{-K}$. On the section $s=0$ and $\dot\theta=1$, so the flux of probability through it is proportional to $e^{-K}dx\,d\zeta$. Follow the tube of trajectories from a region $B$ of the section to $P(B)$. Nothing crosses its side walls and the density inside is steady, so the flux entering equals the flux leaving. Thus $B$ and $P(B)$ have equal measure.

It follows that a closed curve around the minimum of $K$ must meet its image. Otherwise, since $P$ is close to the identity, one curve would lie strictly inside the other, and the regions they enclose would have unequal measures.

The last ingredient is twist: the averaged frequency must depend on amplitude. Define $u$, with the sign of $x$, by $u^2/2=e^x-x-1$. On a level curve put $u=\sqrt{2h}\cos a$ and $\zeta=\sqrt{2h}\sin a$. In the slow time $\sigma=\varepsilon t$ we have $d\sigma=d\zeta/(e^x-1)$. Here $d\zeta=u\,da$, and differentiating the definition of $u$ gives $(e^x-1)dx=u\,du$. Hence $d\sigma=(dx/du)\,da$. Insert $x=u+bu^2+du^3+\dots$ into $x^2/2+x^3/6+x^4/24+\dots=u^2/2$. The cubic terms give $b+1/6=0$. The quartic terms give $b^2/2+d+b/2+1/24=0$, so $d=1/36$. Therefore

$$\frac{dx}{du}=1-\frac u3+\frac{u^2}{12}+\dots,\qquad \int_0^{2\pi}\frac{dx}{du}\,da=2\pi\Big(1+\frac h{12}+O(h^2)\Big),$$

because $u$ and $u^3$ average to zero over $a$ and $u^2$ averages to $h$. The slow frequency is $\Omega=1-h/12+O(h^2)$. Direct quadrature at $h=0.01$ gives $(\Omega-1)/h=-0.0833$, in agreement.

One theorem is now imported without proof, Moser's twist theorem in its small-twist form. Consider on an annulus the real-analytic maps

$$(\varphi,I)\mapsto(\varphi+\delta\,\Omega(I)+\delta F,\;I+\delta G),\qquad 0<\delta\le1,\quad \Omega'(I)\ne0,$$

with $F,G$ of period $2\pi$ in $\varphi$. Suppose every closed curve around the annulus close to a circle $I=$ constant meets its image. Then there is a bound, independent of $\delta$, such that if $F$ and $G$ lie below it on a fixed complex neighbourhood of the annulus, the map has an invariant closed curve going once around.

Take for $I$ the area inside a level curve of $K$ divided by $2\pi$, and for $\varphi$ the angle that advances at rate $\Omega$ in the averaged motion. Since $dI/dh=1/\Omega>0$, the twist in $h$ is also a twist in $I$ on an annulus of small positive $h$. With $\delta=2\pi\varepsilon$, the return map has the required form, and $F$ and $G$ are of order $\varepsilon$. The equations of motion are analytic there, so this estimate holds on a complex neighbourhood too. All hypotheses are met once $\varepsilon$ is small enough.

The trajectories through the invariant curve sweep out a torus in $(q,p,\zeta)$ space. By uniqueness of solutions no other trajectory crosses it. Its inside and outside are both invariant, both contain open sets, and the density is positive everywhere, so both have positive probability. For all sufficiently large $Q$ the thermostatted oscillator is therefore not ergodic, although its canonical distribution is invariant. The theorem as used gives no numerical threshold for $Q$, so at a given finite $Q$ a computed torus is evidence and not proof.

The averaged motion also predicts what a trapped orbit reports. Averaging $d\zeta/d\sigma=E-1$ gives $\langle E\rangle=1$. The derivative of $\zeta(E-1)$ is $(E-1)^2-\zeta^2E$ and averages to zero, while $\zeta^2(E-1)$ is the derivative of $\zeta^3/3$. Hence

$$\mathrm{Var}\,E=\langle\zeta^2E\rangle=\langle\zeta^2\rangle\approx h,\qquad \langle p^4\rangle=4\langle E^2\rangle\langle\cos^4\theta\rangle=\tfrac32(1+\mathrm{Var}\,E).$$

The step $\langle\zeta^2\rangle\approx h$ uses $\zeta^2=2h\sin^2a$ at small $h$. As $h\to0$ the variance vanishes at this order and $\langle p^4\rangle\to3/2$, half the canonical value. The same relation gives $\langle p^4\rangle=3$ whenever the variance is 1, so in the averaged motion the two tests are not independent, and a trapped orbit of suitable amplitude passes both.

For numbers, consider a rough model of a high-frequency optical mode in Sb₂Te₃, an end member of the Ge–Sb–Te phase-change family. Take 5 THz, the Sb–Te reduced mass of 62.31 u, 500 K and $\tau=0.1$ ps. Then $kT=43.09$ meV, the stiffness $m\omega^2$ is 102 N/m, and the thermal rms displacement $\sqrt{kT/m\omega^2}$ is 8.2 pm. The thermostat has $Q=0.04309\times0.1^2=4.31\times10^{-4}$ eV ps² and $\varepsilon=1/(2\pi\times5\times0.1)=0.318$.

Invariance holds at this $\varepsilon$. A canonically weighted grid of starting points has $\langle p^4\rangle=3.00000$, and still has it after the flow has acted for a time $1/\omega$. With $g=2$ and all else unchanged, the value moves to 3.528.

Two trajectories of 1000 turns, each about 200 ps long, start at $q=\zeta=0$ with energies $1.5\,kT$ and $4\,kT$. Their mean kinetic temperatures are 500.03 K and 499.63 K, so by this measure both look well thermostatted. The other averages disagree with the canonical ones in opposite directions. The inner orbit gives $\langle p^4\rangle=1.65$ and an energy variance of 0.083; the outer gives 3.70 and 1.46.

The inner start has $h=1.5-\ln1.5-1=0.0945$. On the section its $h$ stays between 0.0786 and 0.0945, while that of the outer orbit stays between 1.54 and 1.62. A smooth closed curve fitted to half of the inner section points misses the other half by at most $1.7\times10^{-7}$, against a mean radius of 0.416. This is strong numerical evidence for an invariant torus at this $Q$.

The energy of the trapped mode beats slowly. The averaged period is $2\pi\tau/\Omega=0.6283/(1-0.0945/12)=0.633$ ps, and the run gives 0.637 ps. For the variance, averaged theory gives 0.094, and the run lies 12% below that. Changing the signs of both $\varepsilon$ and $\zeta$ leaves the equations of motion unchanged, so for a start at $\zeta=0$ the energy variance is even in $\varepsilon$. The neglected relative corrections therefore begin no earlier than order $\varepsilon^2=0.10$, which is comparable with this difference. The symmetry fixes only the order. The coefficient depends on the amplitude and is larger at smaller $h$: for a start at $1.1\,kT$ the gap at the same $\varepsilon$ is about 30%.

The trap is not a rare corner of phase space. Integrating the density over $\theta$ leaves $e^{-K}/\sqrt{2\pi}$ in the $(x,\zeta)$ plane. A small level curve encloses an area of about $2\pi h$, hence a probability of about $\sqrt{2\pi}\,h/e=2.507\times0.0945/2.718=0.087$. The full integral over the averaged region gives 0.0835. Canonically drawn points, carried to the section and counted inside the fitted curve, give $0.074\pm0.002$ (one standard error). About one canonical start in thirteen or fourteen is thus inside this torus.

The practical damage shows in the heat capacity. With $Z$ the partition function and $\beta=1/kT$, $\langle H\rangle=-\partial\ln Z/\partial\beta$, and a further derivative gives $C=d\langle H\rangle/dT=\mathrm{Var}\,H/kT^2$. This is $k_B$ for a classical oscillator. The inner orbit reports $0.083\,k_B$, too small by a factor of twelve, with an rms energy fluctuation of 12.4 meV where the canonical value is 43.1 meV. A longer run on the same torus would not repair this.

A real crystal departs from the isolated mode in several ways. Quantum mechanics raises the mean kinetic energy of this harmonic mode by 1.9% over its classical value. A Morse bond of the same stiffness and a rough depth of 2 eV has, when compressed by one rms displacement, 11% more energy than the harmonic form. Nor is the mode isolated: a phonon exchanges energy with other phonons, here with a rough lifetime of 1 ps. To size this, friction on $p$ with that energy lifetime and the matching thermal noise were added, with the thermostat and the inner start unchanged. Friction and noise together preserve the Gaussian distribution of $p$, so the extended canonical density stays invariant, but the noise can carry a trajectory across the torus. Over the second half of a 20 ps run of 4000 copies the energy variance is 1.00, the canonical value within sampling error. This is an average over copies, and the outcome is largely built in: friction with matching noise is itself a Langevin thermostat at $T$, which samples the canonical distribution of the mode even with the Nosé–Hoover term switched off. The run shows that exchange on a 1 ps scale with an already canonical bath destroys the trap within about 10 ps. It does not show that deterministic coupling among the modes of a simulated crystal does the same. The factor of twelve belongs to the isolated mode and is no prediction for bulk Sb₂Te₃. The result is a warning about modes whose coupling to the rest is weak on the time scale of the run. For these, the energy variance or $\langle p^4\rangle$ of the mode, compared between different starts, can expose a failure that the mean temperature hides. The remaining values are in the numerical output.

## Table of computed values

```
required g for two momenta: 2
mode frequency (rough input): 5.0 THz
temperature: 500 K
thermal energy kT: 43.09 meV
Sb-Te reduced mass: 62.31 u
mode stiffness: 102.1 N/m
thermal rms displacement: 8.22 pm
thermostat time tau: 0.10 ps
thermostat mass Q: 4.309e-04 eV ps^2
eps = 1/(omega tau): 0.3183 (no unit)
grid <p^4> at start: 3.00000 (thermal units)
grid <p^4> after t=1/omega, g=1: 3.00000
grid <p^4> after t=1/omega, g=2: 3.52763
return-map drift error ratio, eps halved: 1.992
weighted area factor of return map: 1.00000000
twist (Omega-1)/h at h=0.01: -0.08328
minus one twelfth: -0.08333
turns followed per run: 1000
inner start energy: 1.5 kT
inner run length: 197.7 ps
inner mean kinetic temperature: 500.03 K
inner <p^4>: 1.6469 (canonical 3)
inner energy variance: 0.0833 (kT)^2 (canonical 1)
inner range of h on section: 0.0786 to 0.0945
outer start energy: 4.0 kT
outer run length: 201.2 ps
outer mean kinetic temperature: 499.63 K
outer <p^4>: 3.6967 (canonical 3)
outer energy variance: 1.4577 (kT)^2 (canonical 1)
outer range of h on section: 1.5425 to 1.6202
inner variance, averaged theory: 0.0942 (kT)^2
inner rms energy fluctuation: 12.43 meV
inner apparent heat capacity: 0.0833 k_B
mean radius of section curve: 0.4156 (no unit)
largest error of curve on unseen points: 1.7e-07
beat period, run: 0.6368 ps
beat period, averaged theory: 0.6333 ps
canonical probability inside torus: 0.0736
its sampling standard error: 0.0018
same probability, averaged theory: 0.0835
quantum excess of kinetic energy: 1.91 %
Morse depth (rough input): 2.0 eV
Morse excess energy at -1 rms: 11.0 %
phonon lifetime (rough input): 1.0 ps
bath run: 20 ps, 4000 copies, second half used
energy variance with phonon bath: 0.998 (kT)^2
```
